\section*{Constant relaxation time at any field: shifted equilibria and exact Ohm's law, part 2}

Electrons of charge $-e$ and density $n$ in a uniform system feel a steady force $\mathbf F=-e\mathbf E$. Collisions return them to a fixed equilibrium $f_0$ at the lattice temperature $T$, with one relaxation time $\tau$ that depends neither on the wave vector $\mathbf k$ nor on the field. With $\mathbf q=\mathbf F\tau/\hbar$, the steady kinetic equation for the occupation $f$ is $\mathbf q\cdot\nabla_{\mathbf k}f+f=f_0$. Its solution and the averages over it are
\begin{equation}
f(\mathbf k)=\int_0^\infty ds\,e^{-s}f_0(\mathbf k-s\mathbf q),\qquad
\langle A\rangle=\int_0^\infty ds\,e^{-s}\langle A(\mathbf k+s\mathbf q)\rangle_0,
\label{carry}
\end{equation}
where $\langle\cdots\rangle_0$ is the equilibrium average and $s\tau$ is the time since the last collision.

The velocity in a band $\varepsilon(\mathbf k)$ is $\mathbf v=\nabla_{\mathbf k}\varepsilon/\hbar$. For a parabolic band of isotropic mass $m$, the drift speed is $v_d=F\tau/m$ and the current density is $J=(ne^2\tau/m)E$ at any field (Ohm's law), while the mean energy rises by $\Delta\varepsilon=mv_d^2$.

For a dilute gas in this band, $f_0$ is a Maxwellian. Momentum along the force is measured in units of $\sqrt{mk_BT}$:
\begin{equation}
\kappa=\frac{\hbar k_\parallel}{\sqrt{mk_BT}},\qquad
u=\frac{\hbar q}{\sqrt{mk_BT}}=\frac{v_d}{\sqrt{k_BT/m}} .
\end{equation}
The transverse components keep their equilibrium distribution. The normalized distribution along the force obeys $u\,p'+p=e^{-\kappa^2/2}/\sqrt{2\pi}$, with the solution
\begin{equation}
p(\kappa)=\frac1u\,\exp\!\left(\frac{1}{2u^2}-\frac{\kappa}{u}\right)\Phi\!\left(\kappa-\frac1u\right).
\label{emg}
\end{equation}
Here $\Phi(x)=\int_{-\infty}^{x}e^{-y^2/2}dy/\sqrt{2\pi}$. The far forward tail is exponential, whereas the equilibrium tail is Gaussian.

The table at the end also lists two checks of earlier results: the drift at a time $t=\tau$ after the force is switched on, which is $1-e^{-1}$ of its final value, and the drift velocity of a two-dimensional degenerate gas with an anisotropic mass, in units with $\hbar=k_BT=1$.

\subsection{Width, skewness and peak}

The moments need no integration of \eqref{emg}. According to \eqref{carry}, $\kappa=\kappa_0+us$, where $\kappa_0$ is a Gaussian variable of variance one and $s$ is an independent exponential variable. The central moments of $s$ follow from $\langle s^n\rangle=n!$:
\begin{align}
\langle(s-1)^2\rangle&=2-2+1=1,\\
\langle(s-1)^3\rangle&=6-3\cdot2+3\cdot1-1=2 .
\end{align}
For independent variables both the variances and the third central moments add. The Gaussian has no third moment, so
\begin{equation}
\langle\kappa\rangle=u,\qquad \mathrm{var}\,\kappa=1+u^2,\qquad
\text{skewness}=\frac{2u^3}{(1+u^2)^{3/2}} .
\end{equation}
The width along the force corresponds to a temperature $T_\parallel=T(1+u^2)$, while the transverse temperature remains $T$. The skewness starts as $2u^3$ and approaches 2 at large $u$. These heated electrons therefore do not form a Maxwellian at a raised temperature.

The peak has a simple geometric property. Where $p'=0$, the differential equation reduces to $p(\kappa)=e^{-\kappa^2/2}/\sqrt{2\pi}$, so the peak of the new distribution lies on the curve of the old one. For $u=0.907$ it lies at $\kappa=0.656$, below the mean. The long forward tail pulls the mean ahead of the most probable value.

\subsection{Which bands obey Ohm's law}

For a general band, let $\mathbf V(\mathbf Q)=\langle\mathbf v(\mathbf k+\mathbf Q)\rangle_0$ be the mean velocity of an equilibrium shifted rigidly by $\mathbf Q$. Keep the direction of the force fixed and consider the component $V(Q)$ along it. With $Q=sq$, equation \eqref{carry} becomes
\begin{equation}
\langle v\rangle=\frac1q\int_0^\infty dQ\,e^{-Q/q}\,V(Q).
\label{laplace}
\end{equation}
Suppose Ohm's law holds at all fields, so that $\langle v\rangle=cq$ for every $q>0$, with $c$ constant. Multiply by $q$ and set $z=1/q$:
\begin{equation}
\int_0^\infty dQ\,e^{-zQ}\,V(Q)=\frac{c}{z^2}.
\end{equation}
The right side is the Laplace transform of $cQ$. Since a continuous function is fixed by its Laplace transform, $V(Q)=cQ$. Conversely, $V=cQ$ inserted in \eqref{laplace} gives $\langle v\rangle=cq$. With constant $\tau$, the current is therefore linear at all fields if and only if the mean velocity of the shifted equilibrium is linear in the shift. A parabolic band meets this condition for every equilibrium. A band with bounded velocity cannot meet it with $c\neq0$, because $V(Q)$ is then bounded while $cQ$ is not. The case $c=0$, in which no current flows at any field, occurs for a completely filled band.

The cosine band shows how the law fails. Let $\varepsilon=-\varepsilon_1\cos(ka)$ with lattice period $a$, and write $\phi=ka$ and $\theta=qa$. The velocity is $v=(\varepsilon_1a/\hbar)\sin\phi$. The averages now run over one Brillouin zone, on which a shift is harmless because all functions are periodic. Since $\langle\sin\phi\rangle_0=0$,
\begin{equation}
\langle\sin(\phi+s\theta)\rangle_0=\sin(s\theta)\,\langle\cos\phi\rangle_0 .
\end{equation}
The integral over $s$ is the imaginary part of a simple exponential integral:
\begin{equation}
\int_0^\infty e^{-s}\sin(s\theta)\,ds=\mathrm{Im}\,\frac{1}{1-i\theta}=\frac{\theta}{1+\theta^2}.
\end{equation}
The drift velocity is therefore
\begin{equation}
\langle v\rangle=\frac{\varepsilon_1a}{\hbar}\,\langle\cos\phi\rangle_0\,\frac{\theta}{1+\theta^2}.
\label{cosine}
\end{equation}
For $\theta\ll1$ this is linear in the field. Beyond that it falls below the linear law by the factor $1/(1+\theta^2)$. Its derivative with respect to $\theta$ is proportional to $(1-\theta^2)/(1+\theta^2)^2$, so the drift passes through a maximum at $\theta=1$ and then decreases. Electrons that escape collisions long enough are carried into the part of the zone where the velocity is reversed.

A periodic-grid solution of the kinetic equation with 400 points and $f_0\propto e^{2\cos\phi}$ gave $0.800$, $0.500$ and $0.100$ of the linear law at $\theta=0.5$, $1$ and $3$, in agreement with \eqref{cosine}. The collision term is the same as before; the change of band is what breaks Ohm's law.

\subsection{Numbers for electrons in gallium arsenide}

The lowest conduction valley of n-type GaAs is nearly isotropic and has a small mass, so moderate fields already give $u$ near one. Take the rough values $m=0.067\,m_e$ and $\tau=0.30$ ps, with $T=300$ K and $n=10^{16}$ cm$^{-3}$. These inputs justify at most two figures in the results; more are kept below only so that the arithmetic can be followed. Then $k_BT=25.85$ meV, the thermal speed $\sqrt{k_BT/m}$ is $2.605\times10^7$ cm/s, and
\begin{equation}
\mu=\frac{e\tau}{m}=7875\ \mathrm{cm^2/(V\,s)},\qquad ne\mu=12.62\ \mathrm{S/cm}.
\end{equation}
At 3 kV/cm the results of the model are
\begin{align}
v_d&=7875\times3000=2.36\times10^7\ \mathrm{cm/s},\\
J&=12.62\times3000=3.79\times10^4\ \mathrm{A/cm^2},\\
u&=2.363/2.605=0.907,\\
\Delta\varepsilon&=k_BTu^2=25.85\times0.8225=21.3\ \mathrm{meV},\\
T_\parallel&=300\,(1+0.8225)=547\ \mathrm{K}.
\end{align}
With all parameters except the field held fixed, the three fields compare as follows.
\begin{center}
\begin{tabular}{ccccc}
$E$ (kV/cm) & $v_d$ ($10^6$ cm/s) & $\Delta\varepsilon$ (meV) & $T_\parallel$ (K) & skewness\\
0.3 & 2.36 & 0.21 & 302.5 & 0.0015\\
1.0 & 7.88 & 2.36 & 327 & 0.0485\\
3.0 & 23.6 & 21.3 & 547 & 0.606
\end{tabular}
\end{center}
The drift grows tenfold from the first row to the last, as the field does. The energy rise grows a hundredfold. The distribution changes from an almost unaltered Maxwellian to a broad and skewed one, and the mobility does not register it.

\subsection{Where real gallium arsenide departs}

The mobility used here is of the size usual for lightly doped GaAs at room temperature, and probably somewhat high for $10^{16}$ cm$^{-3}$. The linear law, however, should not be expected to hold in the real material up to 3 kV/cm. One assumption that fails is that a single constant $\tau$ governs the loss of both momentum and energy. Energy is lost more slowly than momentum; take 1 ps as a rough value. At 3 kV/cm and fixed mobility the energy rise would then be $eEv_d\times1\ \mathrm{ps}=70.9$ meV instead of 21.3 meV. Suppose further that the scattering rate grows as the square root of the mean energy. The ratio $r$ of the mobility to its zero-field value then obeys
\begin{equation}
r=\left(1+rA\right)^{-1/2},\qquad A=\frac{70.9}{1.5\times25.85}=1.83 .
\end{equation}
The factor $r$ on the right appears because a lower mobility also reduces the heating. The solution is $r=0.67$, which lowers the drift velocity from about $2.4\times10^7$ to about $1.6\times10^7$ cm/s. At 1 kV/cm the same estimate gives $r=0.92$, and at 0.3 kV/cm $r=0.99$. The square-root law is an assumption that sets the scale of the effect. It is not a calculation of scattering in GaAs, where polar optical phonons dominate at room temperature and their scattering does not keep growing with energy in this way. For a slightly displaced Maxwellian in the parabolic band, the rate of momentum loss to optical phonons of 36 meV changes by less than 10\% when the electron temperature rises from $T$ to $3T$, whereas the square-root law makes the rate grow by 73\%. This indicates that the estimate exaggerates the loss of mobility that these phonons alone would cause. It does not fix the size of the exaggeration, because the distribution shaped by phonon emission is not a displaced Maxwellian. The result at 3 kV/cm also depends on the rough energy loss time: with 0.5 ps, which is closer to the energy loss to polar optical phonons alone, the same formula gives $r=0.77$.

The energies reached by the electrons point the same way. An electron can emit an optical phonon once its energy exceeds about 36 meV, and transfer to heavier satellite valleys becomes possible near 0.3 eV. To count electrons above an energy $\eta k_BT$, note that the transverse energy, in units of $k_BT$, has the density $e^{-w}$. An electron with longitudinal component $\kappa$ is below the threshold if $w<\eta-\kappa^2/2$, so
\begin{equation}
P(\varepsilon>\eta k_BT)=1-\int_{-\sqrt{2\eta}}^{\sqrt{2\eta}}d\kappa\,p(\kappa)\left[1-e^{-(\eta-\kappa^2/2)}\right].
\end{equation}
In equilibrium 43\% of the electrons are above 36 meV; at 3 kV/cm the model gives 56\%. The phonon threshold thus lies inside the thermal distribution, and a single $\tau$ for all energies is at best an average. Above 0.3 eV the fraction rises from $3.7\times10^{-5}$ to $1.2\times10^{-2}$, a factor of about 330. Most of this factor comes from the shift and broadening of the distribution: a Gaussian with the same mean and width along the force would already give about $4\times10^{-3}$. The exponential tail supplies a further factor of about three. These fractions are for the parabolic band. With the nonparabolic band described below and the same $\tau$, the increase is by a factor of about 150 instead of 330. In real GaAs, transfer to the satellite valleys makes the drift velocity pass through a maximum at a field of roughly 3 to 4 kV/cm. The parabolic model contains no such maximum.

The band itself is not quite parabolic. A common description is $\varepsilon(1+\alpha\varepsilon)=\hbar^2k^2/(2m)$, here with $\alpha=0.6$ eV$^{-1}$. Differentiating both sides with respect to $k$ gives $(1+2\alpha\varepsilon)\,\hbar v=\hbar^2k/m$, or
\begin{equation}
v=\frac{\hbar k}{m(1+2\alpha\varepsilon)} .
\end{equation}
This velocity is bounded, since $\varepsilon$ grows in proportion to $k$ at large $k$; Ohm's law therefore cannot hold at all fields. With $\tau$ still constant and $f_0$ the Maxwellian of this band, \eqref{carry} gives drift velocities of 0.928, 0.922 and 0.882 times $e\tau E/m$ at 0.3, 1 and 3 kV/cm. Most of the deficit is already present at the lowest field, where it lowers the mobility but leaves the current nearly linear. The departure from linearity between the lowest and the highest field is $1-0.882/0.928$, or 5\%. Raising the number of quadrature nodes in each variable from 40 to 60 changed these ratios by less than $10^{-13}$.

Three further neglected effects are smaller or can be avoided.
\begin{itemize}
\item Degeneracy raises the equilibrium mean energy by 0.4\% at this density. It does not alter the mobility in this model.
\item At 3 kV/cm the Joule power would heat the lattice by 63 K per microsecond if no heat escaped, for a heat capacity of roughly 1.8 J/(cm$^3$ K). A nearly fixed lattice temperature therefore requires either short pulses, since 10 ns would give about 0.6 K, or a layer about 1 $\mu$m thick on a good heat sink. For a thermal conductivity of roughly 46 W/(m K), the steady temperature rise across such a layer is about 1 K; it grows as the square of the thickness and exceeds 100 K at 10 $\mu$m.
\item For tunnelling across the gap of about 1.4 eV, an electron at 3 kV/cm would have to cover about $4.7\ \mu$m. The decay length estimated from $\hbar/\sqrt{2m\varepsilon_g}$, with $\varepsilon_g$ the gap, is about 0.6 nm, so tunnelling is negligible.
\end{itemize}

For these parameters, then, the linear law is a fair description up to about 1 kV/cm, where the rough heating estimate lowers the mobility by 8\% with the 1 ps energy loss time, and by about 3\% with 0.35 ps, which is closer to the loss to polar optical phonons at such weak heating. At 3 kV/cm the same estimate lowers it by a third, but the size of that reduction depends on the assumed scattering law and energy loss time and should not be used as a value for the real material. The numerical output that follows the text contains the main results, but not every comparison figure quoted above.

\section*{Table of computed values}
\begin{verbatim}
mass 0.067 m_e, tau 0.30 ps, T 300 K
electron density 1.0e+16 cm^-3
thermal energy kB T = 25.85 meV
thermal speed sqrt(kB T/m) = 2.605e+07 cm/s
mobility e tau/m = 7875 cm^2/(V s)
conductivity = 12.62 S/cm
FIELD 0.3 kV/cm: u = 0.0907
  drift, Ohm's law 2.3626e+06 cm/s
  drift, grid solution 2.3626e+06 cm/s
  current density 3.785e+03 A/cm^2
  shift q = F tau/hbar 0.0137 nm^-1
  mean energy rise 0.213 meV
  width temperature along force 302.5 K
  skewness 0.0015
  nonparabolic/parabolic drift 0.9279
  rough hot-carrier mobility ratio 0.991
FIELD 1.0 kV/cm: u = 0.3023
  drift, Ohm's law 7.8753e+06 cm/s
  drift, grid solution 7.8753e+06 cm/s
  current density 1.262e+04 A/cm^2
  shift q = F tau/hbar 0.0456 nm^-1
  mean energy rise 2.363 meV
  width temperature along force 327.4 K
  skewness 0.0485
  nonparabolic/parabolic drift 0.9223
  rough hot-carrier mobility ratio 0.918
FIELD 3.0 kV/cm: u = 0.9069
  drift, Ohm's law 2.3626e+07 cm/s
  drift, grid solution 2.3626e+07 cm/s
  current density 3.785e+04 A/cm^2
  shift q = F tau/hbar 0.1367 nm^-1
  mean energy rise 21.263 meV
  width temperature along force 546.8 K
  skewness 0.6064
  nonparabolic/parabolic drift 0.8822
  rough hot-carrier mobility ratio 0.670
quadrature shift of nonparabolic ratio 5.2e-14
peak at top field: kappa = 0.6555 (mean 0.9069)
drift at t = tau after switch-on / final = 0.6321
largest grid error of f (reduced units) 1.6e-10
2D degenerate gas: velocity error 7.1e-15 (reduced)
cosine band, theta = 0.5: drift/ohmic = 0.8000
cosine band, theta = 1.0: drift/ohmic = 0.5000
cosine band, theta = 3.0: drift/ohmic = 0.1000
above 36 meV: equilibrium 0.4260, top field 0.5585
above 300 meV: equilibrium 3.65e-05, top field 1.20e-02
nonparabolicity used 0.6 eV^-1
energy relaxation time used 1.0 ps
energy rise with that time, constant mobility, top field 70.9 meV
degenerate/classical mean energy 1.0041
heat capacity used 1.8 J/(cm^3 K)
lattice heating, top field 63.1 K/us
gap used 1.42 eV; gap/(e E), top field 4733 nm
decay length hbar/sqrt(2 m gap) 0.63 nm
\end{verbatim}
